# The F-model transition at kT ln 2 = ε and its infinite order

Suppose the transition temperature $T_c$ of the F model is read from the largest heat capacity. For a vertex energy $\epsilon=0.030$ eV, the largest value tabulated in the numerical output is $0.615\,k$ per vertex, at $0.8\,T_c$. At $T_c$ itself the heat capacity is $0.299\,k$ from either side, without a jump or cusp. Here the transition is located from the exact solution, whose two branches also need a rule for joining them.

## Model and result

Each edge of a square lattice carries an arrow, and two arrows enter and two leave every vertex (the ice rule). The four vertices with a net polarization cost $\epsilon>0$; the two without cost nothing. With $K=\epsilon/kT$ the weights are

$$a=b=e^{-K},\quad c=1,\quad \Delta=\frac{a^2+b^2-c^2}{2ab}=1-\tfrac12e^{2K}.$$

There is no field. Put $\Delta=-\cos\mu$ for $-1<\Delta<1$ and $\Delta=-\cosh\lambda$ for $\Delta<-1$. The half-angle formulas give

$$e^K=2\cos(\mu/2)\quad\text{or}\quad e^K=2\cosh(\lambda/2).$$

Infinite temperature is $\mu=2\pi/3$. The branches meet at $\mu=\lambda=0$, where $e^K=2$, so $kT_c=\epsilon/\ln2$.

Write the free energy per vertex as $-f/kT=-K+G$. The claim is that $f$ has derivatives of every order at $T_c$, equal from both sides, but a Taylor series of zero radius. This is the meaning of "infinite order" here.

## Eigenvalues of a row

Define

$$a(u)=\sin(\mu-u),\quad b(u)=\sin u,\quad c=\sin\mu.$$

At $u=\mu/2$ these have the F-model ratios, since $c/a=2\cos(\mu/2)$. One site is a $2\times2$ array in the horizontal arrow, with operators on the vertical arrow as entries:

$$L=\begin{pmatrix}\mathrm{diag}(a,b)&c\,\sigma^-\\ c\,\sigma^+&\mathrm{diag}(b,a)\end{pmatrix},$$

where $\sigma^-$ turns up into down. The product over $N$ sites has entries $A,B,C,D$. The periodic row transfer matrix is $A+D$. Once the weights are rescaled so that $a=b=e^{-K}$ and $c=1$, $-f/kT$ is the limit of $N^{-1}\ln\Lambda_{\max}$, so $G$ is the limit of $N^{-1}\ln(\Lambda_{\max}/a^N)$ in either scale.

Let $R$ be the same vertex acting on two lines. For three lines we need

$$R_{12}(w)R_{13}(u)R_{23}(v)=R_{23}(v)R_{13}(u)R_{12}(w),\quad u=w+v.$$

With no reversed arrow both sides are equal numbers. With one, all factors are symmetric $3\times3$ matrices, so the right side is the transpose of the left. Multiplying out, the left side is symmetric if

$$\begin{aligned}a(w)a(v)&=b(w)b(v)+c\,a(u),\\ a(w)b(u)&=b(w)a(u)+c\,b(v),\\ b(u)a(v)&=a(u)b(v)+c\,b(w).\end{aligned}$$

These are sine addition identities. Arrow reversal covers the other cases. Applying the relation site by site gives

$$R(u-v)T_1(u)T_2(v)=T_2(v)T_1(u)R(u-v),$$

where $T$ is the array of $A,B,C,D$. Three of its elements, solved for the products wanted, are $B(u)B(v)=B(v)B(u)$ and

$$\begin{aligned}A(u)B(v)&=\frac{a(v-u)}{b(v-u)}B(v)A(u)-\frac{c}{b(v-u)}B(u)A(v),\\ D(u)B(v)&=\frac{a(u-v)}{b(u-v)}B(v)D(u)-\frac{c}{b(u-v)}B(u)D(v).\end{aligned}$$

On the all-up row, $A$ gives $a(u)^N$ and $D$ gives $b(u)^N$. Apply $A+D$ to $B(v_1)\cdots B(v_n)$ acting on that row. The first terms on the right yield

$$\Lambda(u)=a(u)^N\prod_j\frac{a(v_j-u)}{b(v_j-u)}+b(u)^N\prod_j\frac{a(u-v_j)}{b(u-v_j)}.$$

The other terms replace some $v_j$ by $u$. Since the $B$'s commute, put $B(v_j)$ first to find their coefficients. As $b$ is odd, they cancel if

$$\left[\frac{a(v_j)}{b(v_j)}\right]^N=\prod_{l\ne j}\left[-\frac{a(v_j-v_l)}{a(v_l-v_j)}\right].$$

Set $v_j=\mu/2+ix_j$ and $\theta_g(x)=2\arctan(\cot g\tanh x)$, so that $e^{i\theta_g}=\sin(g+ix)/\sin(g-ix)$. The logarithm of the condition is

$$N\theta_{\mu/2}(x_j)=2\pi I_j+\sum_l\theta_\mu(x_j-x_l).$$

We take $N$ divisible by four and $n=N/2$, so the $I_j$ are half-odd integers. We assume that the leading eigenvector has real roots, consecutive $I_j$ centred on zero, and roots that become dense as $N\to\infty$. Continuity in the weights supports this choice but does not replace a full proof. For $N=8$ and 12, at $2T_c$ and $T_c/2$, diagonalization over all arrow sectors agrees with these roots within $10^{-9}$ in $N^{-1}\ln\Lambda$.

## Infinite rows above $T_c$

Let $N\rho(x)dx$ count roots. Subtracting neighbouring equations gives

$$\theta'_{\mu/2}(x)=2\pi\rho(x)+\int_{-\infty}^{\infty}\theta'_\mu(x-y)\rho(y)dy,$$

with $\theta'_g=2\sin2g/(\cosh2x-\cos2g)$. This function has period $i\pi$. A rectangle of that height encloses poles at $ig$ and $i(\pi-g)$, and their residues give

$$\int e^{ikx}\theta'_g\,dx=2\pi\frac{\sinh[(\pi-2g)k/2]}{\sinh(\pi k/2)},\quad0<g<\pi.$$

The denominator in the solution for $\hat\rho$ is $\sinh(\pi k/2)+\sinh[(\pi-2\mu)k/2]$, which equals $2\sinh[(\pi-\mu)k/2]\cosh(\mu k/2)$. Hence

$$\hat\rho(k)=\frac1{2\cosh(\mu k/2)},\quad \rho(x)=\frac1{2\mu\cosh(\pi x/\mu)}.$$

The value $\hat\rho(0)=1/2$ confirms $n=N/2$.

At $u=\mu/2$ the roots occur in pairs $\pm x$, so the two terms in $\Lambda$ are equal and positive:

$$\Lambda=2a^N\prod_j\left|\frac{\sin(\mu+ix_j)}{\sinh x_j}\right|.$$

The factor 2 disappears per site as $N\to\infty$. The logarithm at $x=0$ is integrable, and no root lies there. Thus $G=\int\rho W\,dx$, with

$$W=\tfrac12\ln\frac{\cosh2x-\cos2\mu}{\cosh2x-1}=\tfrac12\int_0^\mu\theta'_g(x)dg.$$

Integrating the previous transform over $g$ gives

$$\hat W=\frac{2\pi\sinh[(\pi-\mu)k/2]\sinh(\mu k/2)}{k\sinh(\pi k/2)}.$$

Parseval's formula, then $k=2x$ and evenness, yield

$$G=\int_0^\infty\frac{\tanh(\mu x)\sinh[(\pi-\mu)x]}{x\sinh(\pi x)}dx.\tag{1}$$

## Infinite rows below $T_c$

Put $\mu=i\lambda$ and rotate $u$ likewise, removing the common factor $i$ from the weights. They become $\sinh(\lambda-u)$, $\sinh u$ and $\sinh\lambda$. The roots are $v=\lambda/2+ix$ with $-\pi/2<x\le\pi/2$. The Bethe equations keep their form, now with

$$\theta'_g=\frac{2\sinh2g}{\cosh2g-\cos2x}=2\sum_{m=-\infty}^{\infty}e^{-2|m|g}e^{2imx}.$$

For $\rho=\sum_m\rho_me^{2imx}$ the density equation becomes $2e^{-|m|\lambda}=2\pi\rho_m(1+e^{-2|m|\lambda})$, so $\rho_m=1/[2\pi\cosh(m\lambda)]$. The function corresponding to $W$ is $\frac12\int_0^\lambda\theta'_gdg$. Its coefficients are $W_0=\lambda$ and $W_m=(1-e^{-2|m|\lambda})/(2|m|)$. Therefore

$$G=\pi\sum_m\rho_mW_m=\frac\lambda2+\sum_{m=1}^{\infty}\frac{e^{-m\lambda}\tanh(m\lambda)}m.\tag{2}$$

Equations (1) and (2) converge uniformly near any real $\mu$ in $(0,2\pi/3)$ and any $\lambda>0$, respectively. Each phase is therefore analytic away from $T_c$ at finite positive temperature.

## One expression for both sides

In (1), use

$$\frac{\sinh[(\pi-\mu)x]}{\sinh\pi x}=\cosh\mu x-\left(1+\frac2{e^{2\pi x}-1}\right)\sinh\mu x.$$

The part without $e^{2\pi x}$ is $\int_0^\infty e^{-y}\tanh y\,dy/y=C$, with $y=\mu x$. Let $s=\mu^2$ and $h(y^2)=\tanh y\sinh y=\cosh y-\operatorname{sech}y$. Then

$$G=C-2\int_0^\infty\frac{h(sx^2)}{x(e^{2\pi x}-1)}dx,\quad s>0.\tag{3}$$

To evaluate $C$, expand $e^{-y}\tanh y=\sum_j(-1)^j[e^{-(2j+1)y}-e^{-(2j+3)y}]$ and integrate. Pairing terms gives

$$C=\sum_{m\ge0}\ln\frac{(4m+3)^2}{(4m+1)(4m+5)}=2\ln\frac{\Gamma(1/4)}{2\Gamma(3/4)}=0.783189,$$

by the product formula for gamma functions.

For (2), let $F(z)=e^{-\lambda z}\tanh(\lambda z)/z$, so $G=F(0)/2+\sum_{m\ge1}F(m)$. The sum is the counterclockwise integral of $F/(e^{2\pi iz}-1)$ around the positive integers. Take its upper edge as $z=ix$, where $x$ starts on the real axis and then tilts below it before the first pole $\pi/(2\lambda)$. The lower edge is the mirror image. A small half-circle at the origin contributes $-F(0)/2$. On the upper edge,

$$\frac1{e^{2\pi iz}-1}=-1-\frac1{e^{-2\pi iz}-1}.$$

The $-1$ gives $\int F\,dz$, which rotates to the real axis and equals $C$. The remaining edges are complex conjugates, so

$$G=C+2\,\mathrm{Re}\int\frac{iF(ix)}{e^{2\pi x}-1}dx,$$

with

$$iF(ix)=\frac{\sin(\lambda x)\tan(\lambda x)+i\sin(\lambda x)}x.$$

The last term has no poles to the right of the origin. Its path can return to the real axis, where its contribution is imaginary and drops out. The singular pieces $1/x$ at the origin are in this term alone. The first term is regular there, so its whole path may be the ray $x=re^{-i\phi}$, with $\phi>0$ and $\lambda\tan\phi<2\pi$ for convergence. Since $h(-y^2)=-\tan y\sin y$,

$$G=C-2\,\mathrm{Re}\int_{\rm ray}\frac{h(sx^2)}{x(e^{2\pi x}-1)}dx,\quad s=-\lambda^2.\tag{4}$$

As $s$ passes from positive to negative through the upper half-plane, the poles of $h(sx^2)$ approach the real $x$ axis from above. Tilting the path downward avoids them. Equation (4) is therefore the real part of the continued equation (3).

## Every derivative agrees

The poles of $h(w)$ are at $w=-\pi^2(k+\frac12)^2$, with $k=0,1,\ldots$. The values $w=sx^2$ in (3) and (4) stay a fixed distance from them. Cauchy's estimate then gives $|h^{(n)}(w)|\le M_ne^{|\sqrt w|}$. For sufficiently small $|s|$ the factor $e^{2\pi x}$ dominates this growth, and differentiation under either integral is permitted up to $s=0$.

At $s=0$ the ray returns to the real axis without crossing a pole, so both sides have the same real derivatives. Expanding $1/(e^{2\pi x}-1)$ in exponentials gives

$$\int_0^\infty\frac{x^{2n-1}}{e^{2\pi x}-1}dx=\frac{(2n-1)!\,\zeta(2n)}{(2\pi)^{2n}}.$$

With $\operatorname{sech}y=\sum_nE_{2n}y^{2n}/(2n)!$, the common expansion is

$$G\sim C-\sum_{n\ge1}g_ns^n,\quad g_n=\frac{(1-E_{2n})\zeta(2n)}{n(2\pi)^{2n}}.\tag{5}$$

The sign $\sim$ means an asymptotic series. The partial fractions

$$\operatorname{sech}y=\sum_{k\ge0}\frac{(-1)^k(2k+1)\pi}{y^2+(k+\frac12)^2\pi^2}$$

show that $E_{2n}/(2n)!\sim2(-1)^n(2/\pi)^{2n+1}$. Consequently

$$g_n\sim(-1)^{n+1}\frac8\pi\frac{(2n-1)!}{\pi^{4n}}.$$

The factorial defeats every nonzero power of $s$, so the radius of convergence is zero. Finally, $e^K=2\cos(\sqrt s/2)$ is analytic in $s$, with $K-\ln2=-s/8+O(s^2)$. This relation can be inverted analytically. The smoothness and the zero radius therefore carry over from $s$ to $T$, which proves the claim under the stated Bethe-root assumption.

The coefficients first fall in magnitude, from $g_1=0.0833$ to $g_5=1.05\times10^{-4}$. Then they grow, reaching $g_{20}=-8.78\times10^6$. For numerical use, successive terms at large $n$ have magnitude ratio about $(2n)(2n+1)|s|/\pi^4$. They are smallest near $2n=\pi^2/\sqrt{|s|}$, where the series should be stopped.

## The exponentially small mismatch

On the ordered side let $G_+$ be (4) without the real part. Move its ray up to the real axis. The principal value is real, and the path passes below each pole $x_k=\pi(k+\frac12)/\lambda$, contributing $i\pi$ times its residue. Since $\tan(\lambda x)$ has residue $-1/\lambda$ and $\sin(\lambda x_k)=(-1)^k$, $G_+=G-iD$ with

$$D=4\sum_{k\ge0}\frac{(-1)^k}{(2k+1)[e^{(2k+1)\pi^2/\lambda}-1]}=4\sum_{m\ge1}\arctan e^{-m\pi^2/\lambda}.$$

The second form follows by expanding the bracket geometrically and summing over $k$. With $t=(T_c-T)/T_c$, $\lambda^2=8t\ln2\,[1+O(t)]$, hence

$$D\sim4\exp\left(-\frac{\pi^2}{\sqrt{8t\ln2}}\right)=4\exp\left(-\frac{4.191}{\sqrt t}\right).$$

The correction to the exponent is $O(\sqrt t)$. At $t=10^{-4}$ the full $D$ is 1.026 times this law. $D$ is an imaginary mismatch of a continuation, not a real term to add to $f$. The real part of the continuation equals the ordered $G$ exactly, and its imaginary part is $-D$.

## Energy and heat capacity at $T_c$

Let $\delta=K-\ln2$. From $e^\delta=\cos(\sqrt s/2)=1-s/8+s^2/384+\cdots$,

$$s=-8\delta-\tfrac83\delta^2+O(\delta^3).$$

Equation (5) begins $G=C-s/12+s^2/720+\cdots$, so

$$G=C+\tfrac23\delta+\tfrac{14}{45}\delta^2+O(\delta^3).$$

The energy per vertex is $-\epsilon\,d(-K+G)/dK=\epsilon/3$. The heat capacity is

$$kK^2\frac{d^2G}{dK^2}=\frac{28}{45}(\ln2)^2k=0.29895\,k.$$

## Worked example and limits of use

None of these numbers belongs to a material. For the chosen $\epsilon=0.030$ eV,

$$kT_c=\frac{0.030}{0.693147}=0.04328\ \text{eV},\quad T_c=502.3\ \text{K}.$$

At $T_c$, $f=-0.04328(0.78319-0.69315)=-0.003897$ eV and the energy is $0.0100$ eV.

At $2T_c$, $\mu=\pi/2$ and (1) gives $G=0.58312$. Rows of 8 and 12 sites give 0.59117 and 0.58673. With $K=0.34657$ and $kT=0.08656$ eV, $f=-0.02048$ eV. At $T_c/2$, $\lambda=2.6339$ and (2) gives $G=1.390726$; the same row lengths give 1.390895 and 1.390733. At infinite temperature, $e^G=1.5396$ is the number of ice configurations per vertex.

The low-temperature pattern can be seen from the transfer matrix. If only the two unpolarized vertices are kept, the matrix exchanges the two alternating rows and sends every other row to zero, so its only nonzero eigenvalues are $+1$ and $-1$. For all six vertices, compare $\ln(\Lambda_{\max}/|\Lambda_{\min}|)$, where $\Lambda_{\min}$ is the most negative eigenvalue. At $T_c/2$ it falls from 0.00272 to 0.000175 between $N=8$ and 12, consistent with two antiferroelectric patterns. At $2T_c$ it falls from 0.806 to 0.530, close to $1/N$. This supports the identification of the phases at two temperatures; it does not prove order at every $T<T_c$.

At $0.9\,T_c$, $D=1.62\times10^{-5}$, or $kTD=6.3\times10^{-7}$ eV. At $0.99\,T_c$, $D=3.3\times10^{-18}$, below the spacing of double-precision numbers near $G$. These sizes describe the continuation, not a measurable step in $f$. Since every temperature derivative of $f$ is finite and continuous at $T_c$, no jump or divergence in the energy, the heat capacity or their derivatives marks the transition.

The formula $kT_c=\epsilon/\ln2$ is derived here for $a=b$, zero field and a strict ice rule. If vertices that break the ice rule have finite energy, the exchange relations used here no longer describe the model. For a finite row, the leading eigenvalue of the sector $n=N/2$ has no singularity at positive temperature, because it is positive and nondegenerate within the connected set of rows of that sector.

## Computed values

```
vertex energy epsilon = 0.030 eV
transition: kTc = 0.043281 eV, Tc = 502.25 K
excess G at Tc = 0.78318879 (dimensionless)
-f/kT at Tc = 0.09004160 (dimensionless)
free energy per vertex at Tc = -0.0038971 eV
infinite-temperature ice number W = 1.53960072
T = 2 Tc: mu = 1.570796, G = 0.58312181
  G from rows N=8, 12: 0.59116606, 0.58672981
  log gap of +/- eigenvalues, N=8, 12: 0.806399, 0.529684
  free energy per vertex = -0.0204760 eV
T = Tc/2: lambda = 2.633916, G = 1.39072594
  G from rows N=8, 12: 1.39089538, 1.39073321
  log gap of +/- eigenvalues, N=8, 12: 0.002721, 0.000175
  free energy per vertex = -0.0000959 eV
Tc from above: energy = 0.010000 eV, heat capacity = 0.29894 k
Tc from below: energy = 0.010000 eV, heat capacity = 0.29894 k
closed form heat capacity at Tc = 0.29895 k
T/Tc = 0.5: energy = 0.000565 eV, heat capacity = 0.15824 k
T/Tc = 0.6: energy = 0.001582 eV, heat capacity = 0.31967 k
T/Tc = 0.7: energy = 0.003369 eV, heat capacity = 0.50417 k
T/Tc = 0.8: energy = 0.005846 eV, heat capacity = 0.61537 k
T/Tc = 0.9: energy = 0.008348 eV, heat capacity = 0.49362 k
T/Tc = 1.1: energy = 0.011099 eV, heat capacity = 0.21715 k
T/Tc = 1.2: energy = 0.011926 eV, heat capacity = 0.16841 k
T/Tc = 1.5: energy = 0.013555 eV, heat capacity = 0.09405 k
Taylor coefficient g_1 = 0.08333333, ratio to growth law = 3.187705
Taylor coefficient g_2 = -0.001388889, ratio to growth law = 0.86253181
Taylor coefficient g_3 = 0.0003417108, ratio to growth law = 1.0335602
Taylor coefficient g_4 = -0.0001430225, ratio to growth law = 1.0033019
Taylor coefficient g_10 = -0.004027544, ratio to growth law = 1.000001
Taylor coefficient g_20 = -8780826.0, ratio to growth law = 1.0
Taylor coefficient g_40 = -6.510258e+37, ratio to growth law = 1.0
g_4 estimated above, below Tc: -0.000140708, -0.000145458
exponent constant pi^2/sqrt(8 ln 2) = 4.191235
T/Tc = 0.99: lambda = 0.236945, D = 3.2517e-18, kT D = 1.393e-19 eV
T/Tc = 0.95: lambda = 0.543523, D = 5.1987e-8, kT D = 2.138e-9 eV
T/Tc = 0.9: lambda = 0.795053, D = 1.6249e-5, kT D = 6.33e-7 eV
T/Tc = 0.8: lambda = 1.211691, D = 0.0011607, kT D = 4.019e-5 eV
T/Tc = 0.5: lambda = 2.633916, D = 0.096603, kT D = 0.002091 eV
at 1-T/Tc = 0.0001: D / limiting law = 1.02613
```
